# Can adsorbates taking electrons explain percent-level resistance changes in copper films?: a program that tests the result

```python
# RESULT UNDER TEST
# N adsorbates per area, each taking one electron from a metal film of carrier
# density n and thickness d, remove the fraction x = N/(n d) of the carriers.
# The loss is modelled either as a fully emptied layer of thickness N/n at a
# face ("surface depletion" below) or as uniform, with r up to 3/2. In these two
# models, at fixed surface specularity, the sheet resistance rises by a factor of
# at most (1-x)^(-2): far below one percent for 1 per nm^2 on 10 nm of copper.
# A graded screening profile is not covered by this bound and can exceed it.
# Symbols: l mean free path, k = d/l, p and q specularities of bottom and top,
# F(k) film conductivity / bulk conductivity, eta = dlnF/dlnk,
# r exponent in (relaxation time) ~ (Fermi energy)^r, lam screening length.
# Units inside the program: nm, eV; e2 is the Gaussian e^2 in eV nm.
import math
import numpy as np
from scipy import constants as C
from scipy.integrate import quad, solve_bvp, simpson
from scipy.optimize import brentq

e2 = C.e / (4 * math.pi * C.epsilon_0) * 1e9
hbar2_m = C.hbar**2 / C.m_e / C.e * 1e18
kT = C.k * 300.0 / C.e

# inputs: rough copper values, chosen specularities
a_lat, mfp, d, N = 0.361, 39.0, 10.0, 1.0
p0, q0 = 0.5, 0.5

n = 4 / a_lat**3
x = N / (n * d)
shift = N / n


def fermi_k(dens):
    return (3 * math.pi**2 * dens) ** (1 / 3)


def fermi_E(dens):
    return hbar2_m * fermi_k(dens) ** 2 / 2


kF, EF = fermi_k(n), fermi_E(n)
vF = C.hbar * kF * 1e9 / C.m_e                      # m/s
tau = mfp * 1e-9 / vF                               # s
sigma0 = n * 1e27 * C.e**2 * tau / C.m_e            # S/m
lam = math.sqrt(EF / (6 * math.pi * n * e2))


def film_F(k, p, q):
    """Film conductivity over bulk conductivity, closed form in angle."""
    def integrand(u):
        y = k / u
        E = math.exp(-y)
        bracket = (2 - p - q + (p + q - 2 * p * q) * E) / (1 - p * q * E * E)
        return 1.5 * (1 - u * u) * (1 + math.expm1(-y) / (2 * y) * bracket)
    return quad(integrand, 0, 1, points=[min(k, 0.5)], limit=300,
                epsabs=1e-11, epsrel=1e-10)[0]


def eta_of(k, p, q, h=1e-3):
    up, down = film_F(k * math.exp(h), p, q), film_F(k * math.exp(-h), p, q)
    return math.log(up / down) / (2 * h)


def boltzmann_F(thick, path, p, q, steps=1000, rounds=25):
    """Same ratio by marching the Boltzmann equation across the film."""
    nodes, weights = np.polynomial.legendre.leggauss(40)
    u, w = (nodes + 1) / 2, weights / 2
    s = thick / steps / (2 * u * path)

    def march(g):
        total = g / 2
        for _ in range(steps):
            g = ((1 - s) * g + 2 * s) / (1 + s)
            total = total + g
        return g, (total - g / 2) / steps
    down_end = np.zeros_like(u)
    for _ in range(rounds):
        up_end, up_mean = march(p * down_end)
        down_end, down_mean = march(q * up_end)
    return float(np.sum(w * 1.5 * (1 - u**2) * (up_mean + down_mean) / 2))


def conductance(dens, thick, r):
    """Relative sheet conductance with density-dependent time and velocity."""
    time = (fermi_E(dens) / EF) ** r
    speed = fermi_k(dens) / kF
    return dens * time * thick * film_F(thick / (mfp * speed * time), p0, q0)


# Test: Fermi wavevector against a count of states in a periodic box
box = 10.0
m = np.arange(-30, 31) * 2 * math.pi / box
k2 = m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2
counted = 2 * np.count_nonzero(k2 <= kF**2) / box**3
assert abs(counted / n - 1) < 5e-3

# Test: n e^2 tau / m against the thermal Fermi-surface integral at 300 K


def drude_weight(E):
    kk = math.sqrt(2 * E / hbar2_m)
    edge = 1 / (4 * kT * math.cosh((E - EF) / (2 * kT)) ** 2)
    return kk**2 / math.pi**2 * (2 * E / 3) * edge / (hbar2_m * kk)


n_thermal = quad(drude_weight, EF - 30 * kT, EF + 30 * kT, points=[EF],
                 epsabs=1e-9, epsrel=1e-9, limit=300)[0]
thermal_error = abs(n_thermal / n - 1)
assert thermal_error < 1e-4

# Test: screening length and total missing charge from nonlinear screening


def screening(z, Y):
    return np.vstack([Y[1], 4 * math.pi * e2 * n * ((1 + Y[0] / EF)**1.5 - 1)])


def ends(left, right):
    return np.array([left[1] - 4 * math.pi * e2 * N, right[0]])


z = np.linspace(0, 0.8, 401)
guess = -np.exp(-z / 0.1)
sol = solve_bvp(screening, ends, z, np.vstack([guess, -guess / 0.1]),
                tol=1e-7, max_nodes=20000)
assert sol.success
zf = np.linspace(0, 0.8, 4001)
psi = sol.sol(zf)[0]
missing = n * (1 - (1 + psi / EF)**1.5)
assert abs(simpson(missing, x=zf) / N - 1) < 1e-3
decay = 0.1 / math.log(sol.sol(0.3)[0] / sol.sol(0.4)[0])
assert abs(decay / lam - 1) < 5e-3
surface_drop = missing[0] / n
assert abs(surface_drop / (N / (n * lam)) - 1) < 0.05
z_in = np.linspace(0, 3 * lam, 2001)
within = simpson(n * (1 - (1 + sol.sol(z_in)[0] / EF)**1.5), x=z_in) / N
assert within > 0.9

# Test: closed film formula against the marched Boltzmann equation
k = d / mfp
F = film_F(k, p0, q0)
F_march = boltzmann_F(d, mfp, p0, q0)
assert abs(F_march / F - 1) < 3e-4
assert abs(boltzmann_F(d, mfp, 0.2, 0.7) / film_F(k, 0.2, 0.7) - 1) < 3e-4

# Test: 0 < eta < 1 for diffuse, mixed and nearly specular films
etas = [eta_of(kk, p, q) for kk in (1e-3, 1e-2, 0.1, 1.0, 10.0)
        for p, q in ((0, 0), (0.5, 0.5), (0, 0.9), (0.99, 0.99))]
assert min(etas) > 0 and max(etas) < 1

# Test: response laws against finite changes of thickness and density
eta = eta_of(k, p0, q0)
G0 = conductance(n, d, 0.0)
rise_surface = G0 / conductance(n, d - shift, 0.0) - 1
assert abs(math.log1p(rise_surface) / ((1 + eta) * x) - 1) < 5e-3
bound = (1 - x) ** -2 - 1
assert rise_surface < bound
rise_uniform = {}
for r in (-0.5, 0.0, 1.5):
    rise = conductance(n, d, r) / conductance(n * (1 - x), d, r) - 1
    law = 1 + 2 * r / 3 - eta * (1 + 2 * r) / 3
    assert abs(math.log1p(rise) / (law * x) - 1) < 5e-3
    assert rise < bound
    rise_uniform[r] = rise
bound_two_faces = (1 - 2 * x) ** -2 - 1
assert bound_two_faces < 0.01

# Specularity loss on the top face that gives a one percent rise
q_new = brentq(lambda q: F / film_F(k, p0, q) - 1.01, 0.0, q0)
rise_march = F_march / boltzmann_F(d, mfp, p0, q_new) - 1
assert abs(rise_march - 0.01) < 2e-4
area_diffuse = (1 - q_new / q0) / N
sites = 4 / (math.sqrt(3) * a_lat**2)
assert area_diffuse < 1 / sites

# Temperature drift, mean free path taken as 1/T
F_warm = film_F(d / (mfp * 300 / 301), p0, q0)
per_kelvin = F / (F_warm * 300 / 301) - 1
assert abs(per_kelvin / ((1 - eta) / 300) - 1) < 0.02

subbands = math.floor(kF * d / math.pi)
R_sheet = 1 / (sigma0 * F * d * 1e-9)

print(f"lattice constant (rough input): {a_lat:.3f} nm")
print(f"mean free path (rough input): {mfp:.0f} nm")
print(f"film thickness: {d:.0f} nm; adsorbates: {N:.0f} per nm^2")
print(f"specularities p, q (chosen): {p0:.1f}, {q0:.1f}")
print(f"carrier density n: {n:.1f} per nm^3")
print(f"carriers per film area n d: {n * d:.0f} per nm^2")
print(f"carrier loss x: {100 * x:.4f} %")
print(f"equivalent thickness loss N/n: {shift:.5f} nm")
print(f"Fermi wavevector: {kF:.2f} per nm")
print(f"Fermi energy: {EF:.2f} eV")
print(f"Fermi velocity: {vF / 1e6:.3f} nm/fs")
print(f"relaxation time: {tau * 1e15:.1f} fs")
print(f"bulk resistivity from inputs: {1e8 / sigma0:.2f} uOhm cm")
print(f"density from counted states: {counted:.1f} per nm^3")
print(f"thermal smearing error at 300 K: {100 * thermal_error:.5f} %")
print(f"screening length, formula: {lam:.4f} nm")
print(f"screening length, nonlinear solution: {decay:.4f} nm")
print(f"missing charge within 3 screening lengths: {100 * within:.1f} %")
print(f"density drop at the face, nonlinear: {100 * surface_drop:.1f} %")
print(f"density drop at the face, linear: {100 * N / (n * lam):.1f} %")
print(f"potential bump at the face: {-psi[0]:.2f} eV")
print(f"thickness over mean free path k: {k:.4f}")
print(f"F, closed formula: {F:.5f}")
print(f"F, marched Boltzmann equation: {F_march:.5f}")
print(f"eta: {eta:.4f}")
print(f"eta range over test films: {min(etas):.5f} to {max(etas):.5f}")
print(f"sheet resistance, clean film: {R_sheet:.3f} ohm")
print(f"R rise, surface depletion: {100 * rise_surface:.4f} %")
print(f"R rise, surface depletion: {1000 * R_sheet * rise_surface:.2f} mohm")
for r, rise in rise_uniform.items():
    print(f"R rise, uniform depletion, r = {r:.1f}: {100 * rise:.4f} %")
print(f"upper bound, layer or uniform loss, one face: {100 * bound:.4f} %")
print(f"upper bound, layer or uniform loss, two faces: {100 * bound_two_faces:.4f} %")
print(f"coverage for 1 % carrier loss: {0.01 * n * d:.2f} per nm^2")
print(f"thickness for 1 % carrier loss: {N / (0.01 * n):.2f} nm")
print(f"(111) surface atoms: {sites:.2f} per nm^2")
print(f"example coverage: {100 * N / sites:.1f} % of a monolayer")
print(f"carrier loss for a full monolayer: {100 * sites / (n * d):.2f} %")
print(f"top specularity giving a 1 % rise: {q_new:.4f}")
print(f"specularity drop needed: {q0 - q_new:.4f}")
print(f"diffuse area needed per adsorbate: {area_diffuse:.4f} nm^2")
print(f"area of one (111) surface atom: {1 / sites:.4f} nm^2")
print(f"rise checked by marched equation: {100 * rise_march:.3f} %")
print(f"R drift with temperature: {100 * per_kelvin:.4f} % per K")
print(f"warming that mimics surface depletion: {rise_surface/per_kelvin:.2f} K")
print(f"occupied subbands: {subbands}")
print(f"one subband as share of all: {100 / subbands:.2f} %")
print(f"thickness change per subband: {math.pi / kF:.3f} nm")
print(f"(111) layer spacing: {a_lat / math.sqrt(3):.3f} nm")
print("no test failed")
```

Running it gives:

```
lattice constant (rough input): 0.361 nm
mean free path (rough input): 39 nm
film thickness: 10 nm; adsorbates: 1 per nm^2
specularities p, q (chosen): 0.5, 0.5
carrier density n: 85.0 per nm^3
carriers per film area n d: 850 per nm^2
carrier loss x: 0.1176 %
equivalent thickness loss N/n: 0.01176 nm
Fermi wavevector: 13.60 per nm
Fermi energy: 7.05 eV
Fermi velocity: 1.575 nm/fs
relaxation time: 24.8 fs
bulk resistivity from inputs: 1.69 uOhm cm
density from counted states: 85.0 per nm^3
thermal smearing error at 300 K: 0.00166 %
screening length, formula: 0.0553 nm
screening length, nonlinear solution: 0.0553 nm
missing charge within 3 screening lengths: 94.9 %
density drop at the face, nonlinear: 20.7 %
density drop at the face, linear: 21.3 %
potential bump at the face: 1.01 eV
thickness over mean free path k: 0.2564
F, closed formula: 0.57350
F, marched Boltzmann equation: 0.57350
eta: 0.3784
eta range over test films: 0.00038 to 0.86369
sheet resistance, clean film: 2.939 ohm
R rise, surface depletion: 0.1624 %
R rise, surface depletion: 4.77 mohm
R rise, uniform depletion, r = -0.5: 0.0785 %
R rise, uniform depletion, r = 0.0: 0.1029 %
R rise, uniform depletion, r = 1.5: 0.1762 %
upper bound, layer or uniform loss, one face: 0.2356 %
upper bound, layer or uniform loss, two faces: 0.4721 %
coverage for 1 % carrier loss: 8.50 per nm^2
thickness for 1 % carrier loss: 1.18 nm
(111) surface atoms: 17.72 per nm^2
example coverage: 5.6 % of a monolayer
carrier loss for a full monolayer: 2.08 %
top specularity giving a 1 % rise: 0.4785
specularity drop needed: 0.0215
diffuse area needed per adsorbate: 0.0430 nm^2
area of one (111) surface atom: 0.0564 nm^2
rise checked by marched equation: 1.000 %
R drift with temperature: 0.2072 % per K
warming that mimics surface depletion: 0.78 K
occupied subbands: 43
one subband as share of all: 2.33 %
thickness change per subband: 0.231 nm
(111) layer spacing: 0.208 nm
no test failed
```
